# Why a Lip Hotter than the Melt Keeps Gallium Droplets Away

**Q.** My gallium cell collects metal droplets around the crucible opening. With a second heater that keeps the lip hotter than the melt, they disappear. Surely gallium atoms still strike the lip. Why do they not accumulate?

**A.** Atoms also leave the lip, so compare two fluxes. Let $J_{\rm in}$ be the number of gallium atoms arriving per unit area and time, and $J_{\rm eq}(T)$ the number evaporating from liquid gallium at temperature $T$. If each atom in the liquid occupies a volume $\Omega$, a small flat patch of thickness $s$ on the lip obeys

$$\frac{ds}{dt}=\Omega\,[J_{\rm in}-J_{\rm eq}(T_{\rm lip})].\qquad(1)$$

Liquid survives only if the bracket is not negative. We therefore need the evaporation flux, and then the flux that the melt can send to the lip.

**Q.** How do you know the evaporation flux? Nothing is in equilibrium in my cell.

**A.** Start from a situation that is. Let liquid and vapour coexist at temperature $T$ and pressure $p$. The vapour has density $n=p/kT$, and its velocity component $v$ towards the surface is Maxwellian. With atomic mass $m$, the arriving flux is

$$n\int_0^\infty v\sqrt{\frac{m}{2\pi kT}}\,e^{-mv^2/2kT}dv
=n\sqrt{\frac{m}{2\pi kT}}\,\frac{kT}{m}
=n\sqrt{\frac{kT}{2\pi m}}.$$

Inserting $n=p/kT$ gives

$$J_{\rm eq}(T)=\frac{p(T)}{\sqrt{2\pi mkT}}.\qquad(2)$$

I assume that every arriving atom condenses. In equilibrium, evaporation must balance this flux. Evaporation depends on the state of the liquid, so the same number leaves when the vapour is removed. If only a fraction of arrivals condenses and evaporation is reduced by the same fraction, both terms in (1) shrink by the same factor, so for a given $J_{\rm in}$ the sign is unchanged. A melt that evaporates less also sends less to the lip, which makes the lip easier to keep dry.

**Q.** And this flux rises with temperature?

**A.** Yes, steeply. Clapeyron's equation for latent heat $L$ per atom is $dp/dT=L/[T(v_g-\Omega)]$, where $v_g=kT/p$ is the volume per vapour atom. Since $v_g\gg\Omega$ here,

$$\frac{d\ln p}{dT}=\frac{L}{kT^2},\qquad
p(T)=p_0\exp\!\left[-\frac Lk\left(\frac1T-\frac1{T_0}\right)\right],$$

with $L$ taken constant and $p_0=p(T_0)$. The square root in (2) contributes $-\tfrac12\ln T$ to the logarithm of the flux, so

$$\frac{d\ln J_{\rm eq}}{dT}=\frac{L}{kT^2}-\frac1{2T}.\qquad(3)$$

This is positive when $L>kT/2$. For gallium I take rough values: $L=2.7$ eV and $p_0=10^{-3}$ Torr at 1210 K. At a melt temperature of 1200 K the flux then rises by 2.1% per kelvin.

**Q.** So a hot lip evaporates more than the melt does. But the lip is hit by atoms from the melt and from the crucible wall. Could these add up to more than the melt's own evaporation flux?

**A.** Not in steady state with dry walls. Define

$$\phi=\frac{J_{\rm in}}{J_{\rm eq}(T_{\rm melt})}.$$

Assume that atoms cross the crucible without colliding, leave each surface with a cosine distribution, and do not return from outside. A dry wall in steady state stores nothing, so it emits what it receives.

With cosine emission, the flux at a point is a weighted average of the emissions found at the far ends of its sight lines. The melt contributes 1 in units of $J_{\rm eq}(T_{\rm melt})$, a wall point contributes its own $\phi$, and the opening contributes 0.

Suppose the largest wall value exceeded 1. The average at that point could equal the maximum only if every sight line ended on wall with the same maximum value. Following sight lines from wall to wall must eventually reach a point that sees the melt or the opening, where the average would be smaller. This is a contradiction, so no wall value exceeds 1. The lip sees the opening directly, hence

$$\phi_{\rm lip}<1.$$

The argument uses no particular crucible shape. If $T_{\rm lip}\ge T_{\rm melt}$, then

$$J_{\rm in}=\phi_{\rm lip}J_{\rm eq}(T_{\rm melt})<J_{\rm eq}(T_{\rm melt})\le J_{\rm eq}(T_{\rm lip}),$$

and (1) gives $ds/dt<0$. The patch evaporates.

**Q.** That looks stronger than necessary. If $\phi$ is well below 1, a lip somewhat colder than the melt should also stay dry.

**A.** It does. Heating the lip above the melt temperature is sufficient, not necessary. The threshold $T^*$ is defined by

$$J_{\rm eq}(T^*)=\phi_{\rm lip}J_{\rm eq}(T_{\rm melt}).\qquad(4)$$

Take logarithms and neglect the slowly varying square root in (2):

$$-\frac{L}{kT^*}=\ln\phi_{\rm lip}-\frac{L}{kT_{\rm melt}}
\quad\Rightarrow\quad
\frac1{T^*}=\frac1{T_{\rm melt}}+\frac kL\ln\frac1{\phi_{\rm lip}}.\qquad(5)$$

Because $\phi_{\rm lip}<1$, the last term is positive and $T^*<T_{\rm melt}$. How far below depends on the geometry.

**Q.** Take a straight cylindrical crucible. What does its lip receive directly from the melt?

**A.** Let the radius be $R$, and consider a wall element at height $z$ above the melt. Use polar coordinates $(\rho,\beta)$ in the melt surface, centred directly below the element, with $\beta=0$ pointing to the axis. The melt then fills $0<\rho<2R\cos\beta$ and $-\pi/2<\beta<\pi/2$.

The distance from element to melt point is $d=\sqrt{\rho^2+z^2}$. The cosines of the sight line with the two surface normals are $\rho\cos\beta/d$ at the wall and $z/d$ at the melt. Cosine emission carries a factor $1/\pi$, so the view factor is

$$F=\frac1\pi\int_{-\pi/2}^{\pi/2}\!\cos\beta\,d\beta
\int_0^{2R\cos\beta}\frac{z\rho^2\,d\rho}{(\rho^2+z^2)^2}.$$

The inner integral has the antiderivative $\frac12\arctan(\rho/z)-\frac12z\rho/(\rho^2+z^2)$. With $h=z/2R$ it becomes

$$\frac12\arctan\frac{\cos\beta}{h}-\frac{h\cos\beta}{2(h^2+\cos^2\beta)}.$$

Multiply by $\cos\beta$ and integrate the arctangent term by parts. The boundary term vanishes because $\cos(\pm\pi/2)=0$, leaving

$$F=\frac h{2\pi}\int_{-\pi/2}^{\pi/2}
\frac{\sin^2\beta-\cos^2\beta}{h^2+\cos^2\beta}\,d\beta.$$

Write the numerator as $(1+2h^2)-2(h^2+\cos^2\beta)$. The substitution $t=\tan\beta$ gives

$$\int_{-\pi/2}^{\pi/2}\frac{d\beta}{h^2+\cos^2\beta}
=\int_{-\infty}^{\infty}\frac{dt}{1+h^2+h^2t^2}
=\frac{\pi}{h\sqrt{1+h^2}}.$$

Therefore

$$F(z)=\frac{h^2+\frac12}{\sqrt{h^2+1}}-h.\qquad(6)$$

Just above the melt $F=1/2$: half the view is melt. For $R=1$ cm and a melt 4 cm below the lip, $h=2$ and $F=0.0125$. The rim receives little directly.

**Q.** Then the wall must matter. How do you include atoms that bounce?

**A.** Sight lines that cross the section at axial distance $z$ but not the one at $z+dz$ end on the ring of wall between them. The ring's weight is thus $F(z)-F(z+dz)=K(z)\,dz$, with $K=-dF/dz$. If the lip is at height $D$, dry walls obey

$$\phi(x)=F(x)+\int_0^D K(|x-y|)\,\phi(y)\,dy.\qquad(7)$$

The first term is the melt and the second is re-emission. The ring weights integrate to

$$[F(0)-F(x)]+[F(0)-F(D-x)]=1-F(x)-F(D-x).$$

Adding the melt's weight $F(x)$ gives $1-F(D-x)$. The missing part is the view of the opening. At the rim, $x=D$, and since $\phi<1$ on the wall,

$$\phi(D)<F(D)+\left[\tfrac12-F(D)\right]=\tfrac12.$$

For my example, solving (7) numerically gives $\phi(D)=0.163$, thirteen times the direct view factor. As a test, individual atoms were followed through random wall bounces. In ten bands along the wall, their flux differed from the solution of (7) by at most 0.9%.

**Q.** Put numbers on my two situations: a lip 150 K colder than the melt, and one 50 K hotter.

**A.** Hold the melt at 1200 K, where the vapour pressure is $8.06\times10^{-4}$ Torr and $J_{\rm eq}=9.79\times10^{16}$ cm$^{-2}$ s$^{-1}$. The rim receives

$$J_{\rm in}=0.1633\times9.787\times10^{16}
=1.60\times10^{16}\ {\rm cm^{-2}\,s^{-1}}.$$

At 1050 K the lip would evaporate $2.51\times10^{15}$ cm$^{-2}$ s$^{-1}$. Arrival exceeds evaporation by a factor of 6.4. With a rough liquid density of 5.6 g/cm$^3$, $\Omega=2.07\times10^{-23}$ cm$^3$, and

$$\frac{ds}{dt}=2.067\times10^{-23}(15.98-2.51)\times10^{15}
=2.78\times10^{-7}\ {\rm cm/s}.$$

This is 2.8 nm/s, or 10 $\mu$m per hour.

At 1250 K the lip evaporates $2.73\times10^{17}$ cm$^{-2}$ s$^{-1}$. Arrival is now 5.9% of evaporation. The patch thins at 53 nm/s, so a 10 $\mu$m film clears in about 190 s. Both rates describe a small patch on an otherwise dry wall.

**Q.** Where is the switch between these two cases?

**A.** Equation (4) gives $T^*=1121$ K, about 79 K below the melt; the estimate (5) gives 1122 K. The cold lip is below the threshold. The hot lip is about 129 K above it.

**Q.** So could I run the lip 50 K below the melt and avoid the extra heat?

**A.** In this geometry, yes, if the cooler zone extends no more than about 0.97 cm down from the rim and is nowhere colder than that. Farther down, the wall receives more gallium and 1150 K is too cold to keep it dry. But the threshold moves with filling. At fixed melt temperature, a surface 0.5 cm below the lip gives $\phi=0.396$ and $T^*=1158$ K. At 8 cm the values are 0.101 and 1101 K. A fuller crucible needs a hotter lip, but the reason changes with filling. From 8 cm to 4 cm the increase in $\phi$ comes mainly from atoms re-emitted by the wall. From 4 cm to 0.5 cm it comes from the direct view of the melt, which rises from 0.01 to 0.30 while the wall's contribution rises from 0.15 to 0.18 at 2 cm and then falls to 0.10.

For a straight cylinder the bound $\phi<1/2$ gives a threshold below 1168.4 K at any filling. Within this model, a rim less than about 32 K colder than a 1200 K melt therefore stays dry. The bound holds at the rim itself; the wall below it receives more and may need to be hotter.

That rule does not carry over to every shape. In a narrowing crucible the wall at the rim is tilted towards the melt, so the opening fills less than half its view, and $\phi$ there can exceed 1/2 when the crucible is nearly full. Shape also matters at the filling used here. Averaged over the top 0.4 cm of wall, $\phi$ is about 0.20 for the straight crucible, 0.13 when the radius grows by 0.1 cm per cm of height, and 0.31 when it shrinks at that rate. By (5), these values put the threshold at about 1130 K for the straight crucible and 1150 K for the narrowed one. A lip at or above the melt temperature is safe without knowing $\phi$.

**Q.** What if the lip is already covered with gallium when I switch its heater on? A hot wet lip emits more than the melt, so your bound on the arriving flux no longer holds.

**A.** The bound must then be replaced. Let the wet lip be uniformly at $T_{\rm lip}>T_{\rm melt}$. The strongest emitter in view is now the lip itself. Dry walls return averages of what they receive, so they cannot exceed $J_{\rm eq}(T_{\rm lip})$ either. The opening sends nothing. Every point of the wet lip hence receives less than $J_{\rm eq}(T_{\rm lip})$ and loses gallium.

With the top 0.5 cm wet at 1250 K, its emission is 2.78 in units of $J_{\rm eq}(T_{\rm melt})$, while the largest flux arriving on it is 1.11. The net loss at that point is $2.78-1.11=1.67$, compared with $2.78-0.16=2.62$ for the isolated patch. Clearing 10 $\mu$m there takes about $190\times2.62/1.67\approx300$ s if the band stays wet throughout.

There is a side effect. The largest flux on the dry wall below the band is 1.12, slightly above the melt's evaporation flux. A wall there at the melt temperature could collect some gallium during clearing. By (3), it would need to be about $\ln(1.12)/0.0213\approx5$ K hotter than the melt to avoid this. Once the lip is dry, $\phi<1$ applies again and that deposit evaporates too.

**Q.** Droplets are curved, but you have treated flat liquid. Does that matter?

**A.** Curvature makes a droplet evaporate faster. For a sphere of $N$ atoms, $4\pi r^3/3=N\Omega$, so $dr/dN=\Omega/(4\pi r^2)$. Its area $A=4\pi r^2$ changes by

$$\frac{dA}{dN}=8\pi r\,\frac{\Omega}{4\pi r^2}=\frac{2\Omega}{r}.$$

With surface tension $\gamma$, each added atom costs an extra energy $2\gamma\Omega/r$. The chemical potential rises by this amount. That of an ideal vapour contains $kT\ln p$, so the equilibrium pressure, and with it the evaporation flux, is multiplied by $\exp(2\gamma\Omega/rkT)$.

For a rough $\gamma=700$ erg/cm$^2$, a radius of 1 $\mu$m and 1050 K, the increase is 0.2%. Visible droplets therefore behave like flat liquid in this respect.

On the cold lip, growth needs the arrival ratio $S=J_{\rm in}/J_{\rm eq}(T_{\rm lip})$ to exceed the curvature factor. The critical radius is

$$r_c=\frac{2\gamma\Omega}{kT_{\rm lip}\ln S}=1.1\ {\rm nm}$$

for $S=6.4$. Smaller droplets shrink even there. Thus $S>1$ is necessary for growth but does not guarantee that a new droplet forms. At this size, using the bulk surface tension is itself only an estimate. On the hot lip $S<1$, and no radius permits growth.

**Q.** Does the hot lip add gallium to my beam?

**A.** Not once it is dry and steady. It then emits as many atoms as arrive, whatever its temperature. This compares dry lips at the same melt temperature. A cold lip that is collecting gallium withholds atoms that a dry lip would re-emit, so the beam is somewhat stronger with the dry hot lip than with the collecting cold one. If the lip heater also warms the melt, the beam rises for that separate reason. While old deposits evaporate, the beam does receive extra atoms.

**Q.** How close is this example to a real gallium cell?

**A.** A melt near 1200 K is in the usual range for growing GaAs, and lips cooled by radiation through the opening are the reason for a separate lip heater. On the axis, 20 cm from the melt, the model gives $2.4\times10^{14}$ cm$^{-2}$ s$^{-1}$ directly from the melt and $0.6\times10^{14}$ from the wall. If every atom is incorporated, this grows 0.49 GaAs monolayers per second, an ordinary rate. The lip temperatures are chosen inputs, not results of a heat-flow calculation.

Real lips are not uniform in temperature. With a dry wall, the 129 K margin is also how far a local spot at the rim could fall below 1250 K before it could hold liquid. Farther down the wall $\phi$ is larger and the margin is smaller.

Other assumptions and corrections:

- The vapour's mean free path at the melt is about 22 cm for an assumed atomic diameter of 0.4 nm, longer than the 4 cm crucible depth. Some atoms still collide inside the crucible, and their effect on the lip flux is not computed here.
- Lowering $L$ to 2.6 eV, with the reference pressure fixed, moves $T^*$ down by 3 K.
- If the latent heat falls by $k$ for each kelvin of heating, the cold-lip evaporation flux changes by $-0.9$%.
- If the condensation coefficient on the lip is 0.9 of the evaporation coefficient and the melt's emission is held fixed, $T^*$ falls by 4 K. If the melt, while evaporating $J_{\rm eq}$, also reflects a tenth of the atoms that return to it, its emission rises by 7% and $T^*$ falls by only 1.6 K.

I have not modelled arsenic reaching the lip, oxide, or liquid creeping along the wall. The numerical output lists the values used here.

**Q.** If I still find gallium droplets on the wafer with a hot lip, is the argument wrong?

**A.** Not necessarily. It concerns condensation from vapour onto the lip. Liquid thrown out of the melt does not enter the flux balance, and a hot lip cannot stop a droplet that flies straight through the opening. If such liquid lands on the hot lip, (1) says that it will evaporate, but not instantly: at 53 nm/s, a 10 $\mu$m layer needs minutes. A persistent deposit on the lip would instead point to a cold spot, a continuing liquid supply, or material that is no longer pure gallium.

## Computed results

```
Latent heat (rough): 2.70 eV per atom
Reference pressure (rough): 1.0e-03 Torr at 1210 K
Liquid density (rough): 5.6 g/cm3
Surface tension (rough): 700 erg/cm2
Atomic volume: 2.067e-23 cm3
Crucible radius 1.0 cm, melt depth 4.0 cm
Melt 1200 K, cold lip 1050 K, hot lip 1250 K
Vapour pressure at melt: 8.059e-04 Torr
J_eq at melt: 9.787e+16 cm^-2 s^-1
J_eq at cold lip: 2.510e+15 cm^-2 s^-1
J_eq at hot lip: 2.725e+17 cm^-2 s^-1
d ln J_eq/dT at melt: 2.13 % per K
Direct view factor rim to melt: 0.0125
phi at rim, with wall re-emission: 0.1633
Incident flux at rim: 1.598e+16 cm^-2 s^-1
Largest Monte Carlo deviation: 0.92 %
phi averaged over top 0.4 cm of wall (Monte Carlo):
  straight 0.195, flared 0.125, narrowed 0.311
  wall slopes dr/dz of the last two: +0.1, -0.1
Incident/evaporated, cold lip: 6.37
Incident/evaporated, hot lip: 0.0586
Film growth on cold lip: 2.78 nm/s
Film growth on cold lip: 10.0 um/h
Film change on hot lip: -53.0 nm/s
Time to clear a 10 um film, hot lip: 189 s
Threshold T*: 1120.7 K (simple formula 1122.1 K)
T* below melt by 79.3 K
Hot-lip margin above T*: 129.3 K
Depth 0.5 cm: phi rim 0.3963, T* 1158.2 K
Depth 1.0 cm: phi rim 0.3262, T* 1149.7 K
Depth 2.0 cm: phi rim 0.2424, T* 1137.1 K
Depth 4.0 cm: phi rim 0.1633, T* 1120.7 K
Depth 8.0 cm: phi rim 0.1009, T* 1101.4 K
Limit phi = 1/2: T* 1168.4 K
Wet hot band 0.5 cm: emission/J_eq(melt) 2.784
  largest incidence on band/J_eq(melt) 1.114
  largest incidence on dry wall 1.119
Critical drop radius, cold lip: 1.08 nm
Beam at wafer 20 cm from melt, melt part: 2.44e+14 cm^-2 s^-1
Beam at wafer, wall part: 6.33e+13 cm^-2 s^-1
GaAs growth: 0.49 monolayers/s
Curvature effect, 1 um radius: +0.20 % evaporation
Vapour mean free path (0.4 nm atoms): 21.7 cm
Heat-capacity change -1 k: -0.93 % cold-lip flux
T* shift if latent heat is 2.6 eV: -2.9 K
T* shift if condensation/evaporation ratio 0.9: -4.3 K
```
